# Exciton lines and continuum absorption in the two-dimensional Coulomb model: a numerical check

```python
# Two-dimensional hydrogenic exciton, H = -nabla^2/2 - Z/r in excitonic atomic units
# (length a = a0*eps/mu, energy Ha* = 2 Ry*, Ry* the 3D effective Rydberg; Z = 1 is the exciton).
# Under test: E_n = -1/(2 nu^2), nu = n - 1/2, n = n_r + |m| + 1; degeneracy 2n - 1;
# |psi_n0(0)|^2 = 1/(pi nu^3); Sommerfeld factor S(k) = 2/(1 + exp(-2 pi Z/k)), E = k^2/2, S(0) = 2.
# R(r) is the radial function, m the angular momentum, S the local density of states
# at r = 0 divided by its free value 1/(2 pi).
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.linalg import eigh
from scipy.special import eval_jacobi, roots_legendre, j0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy import constants as C

mp.mp.dps = 25
pi = np.pi

def sommerfeld(k, Z=1.0):
    return 2.0 / (1.0 + np.exp(-2 * pi * Z / k))

# ---- symbolic: bound states, norms, map r = s^2
r, s, rho = sp.symbols('r s rho', positive=True)
for n in range(1, 5):
    nu = sp.Rational(2 * n - 1, 2)
    for m in range(n):
        nr = n - 1 - m
        R = r**m * sp.exp(-r / nu) * sp.expand(sp.assoc_laguerre(nr, 2 * m, 2 * r / nu))
        res = R.diff(r, 2) + R.diff(r) / r - m**2 * R / r**2 + 2 * R / r - R / nu**2
        assert sp.expand(res * sp.exp(r / nu)) == 0
        poly = sp.Poly(sp.expand(rho**(2 * m + 1) * sp.assoc_laguerre(nr, 2 * m, rho)**2), rho)
        norm = sum(c * sp.factorial(j[0]) for j, c in poly.terms())
        assert norm == 2 * nu * sp.factorial(nr + 2 * m) / sp.factorial(nr)
g = r**3 * sp.exp(-r) + sp.cos(r)
gs = g.subs(r, s**2)
assert sp.simplify((g.diff(r, 2) + g.diff(r) / r).subs(r, s**2)
                   - (gs.diff(s, 2) + gs.diff(s) / s) / (4 * s**2)) == 0

# ---- a non-terminating Kummer series grows like exp(rho); first correction is below 1 percent here
al = mp.mpf(1) / 2 - 1 / mp.mpf('1.5')
term, total = mp.mpf(1), mp.mpf(1)
for j in range(800):
    term *= (al + j) * 200 / mp.mpf(j + 1)**2
    total += term
assert abs(total * mp.exp(-200) * mp.mpf(200)**(1 - al) * mp.gamma(al) - 1) < 0.02

# ---- Galerkin diagonalization in a hard-wall disk (or ball) of radius L, exact quadrature
def galerkin(m, V, L, N, d=2):
    x, w = roots_legendre(N + m + 6)
    rr = L * (1 + x) / 2
    wt = w * L / 2 * rr**(d - 1)
    j = np.arange(N)
    b = 2.0 * m + d - 1
    X = x[:, None]
    P = eval_jacobi(j, 2.0, b, X)
    dP = (j > 0) * (j + b + 3) / 2 * eval_jacobi(np.maximum(j - 1, 0), 3.0, b + 1, X)
    f = (1 + X)**m * (1 - X) * P
    df = (m * (1 + X)**(m - 1.0) * (1 - X) * P + (1 + X)**m * ((1 - X) * dP - P)) * 2 / L
    nrm = np.sqrt(wt @ f**2)
    f, df = f / nrm, df / nrm
    U = V(rr) + m * (m + d - 2) / (2 * rr**2)
    H = 0.5 * df.T @ (wt[:, None] * df) + f.T @ ((wt * U)[:, None] * f)
    E, vec = eigh(H, f.T @ (wt[:, None] * f))
    R0 = (2 * eval_jacobi(j, 2.0, b, -1.0) / nrm) @ vec   # R(0), meaningful for m = 0
    return E, R0, rr, wt, f @ vec

coul = lambda x: -1.0 / x
sol = {m: galerkin(m, coul, 200.0, 200) for m in range(7)}
levels = np.concatenate([sol[abs(m)][0] for m in range(-6, 7)])
deg = {}
for n in range(1, 6):
    deg[n] = int(np.sum(abs(levels + 0.5 / (n - 0.5)**2) < 1e-8))
    assert deg[n] == 2 * n - 1
assert np.sum(levels < -0.02) == sum(deg.values())      # no stray level below the n = 6 shell
E0, R00, rr, wt, Rg = sol[0]
psi0 = R00**2 / (2 * pi)
for n in range(1, 6):
    assert abs(psi0[n - 1] * pi * (n - 0.5)**3 - 1) < 1e-6
r1 = wt @ (rr * Rg[:, 0]**2)
r2 = wt @ (rr**2 * Rg[:, 0]**2)
assert abs(r1 - 0.5) < 1e-7 and abs(r2 - 0.375) < 1e-7
E3 = galerkin(0, coul, 60.0, 80, d=3)[0][0]
assert abs(E3 + 0.5) < 1e-8 and abs(E0[0] / E3 - 4) < 1e-7

# oscillator with omega^2 = -8 E_n and even angular momentum has eigenvalue 4, 2n - 1 times
for n in range(1, 6):
    om2 = -8 * E0[n - 1]
    osc = {M: galerkin(M, lambda x: om2 * x**2 / 2, 16.0, 90)[0] for M in range(0, 13, 2)}
    assert sum(int(np.sum(abs(osc[abs(M)] - 4) < 1e-6)) for M in range(-12, 13, 2)) == deg[n]

# line strength per level spacing below the edge, in units of the free step
avg = {}
for n in range(2, 7):
    avg[n] = 2 * pi * psi0[n - 1] / ((E0[n] - E0[n - 2]) / 2)
    assert abs(avg[n] - 2 * (1 - (n - 0.5)**-2)**2) < 1e-5

# continuum from unit-normalized box states: weight at origin over level spacing
def box_error(E, R0, Z, kmin, kmax):
    j = np.arange(2, len(E) - 2)
    j = j[(E[j] > kmin**2 / 2) & (E[j] < kmax**2 / 2)]
    dE = (E[j - 2] - 8 * E[j - 1] + 8 * E[j + 1] - E[j + 2]) / 12
    assert len(j) > 20
    return np.max(abs(R0[j]**2 / dE / sommerfeld(np.sqrt(2 * E[j]), Z) - 1))

errs = [box_error(E0, R00, 1.0, 0.15, 1.0)]
for Z in (1.0, 0.0, -1.0):
    out = galerkin(0, lambda x: -Z / x, 30.0, 200)
    errs.append(box_error(out[0], out[1], Z, 1.5, 8.0))
assert max(errs) < 1e-3      # limited by the five-point estimate of the spacing

# ---- direct integration of the m = 0 equation with R(0) = 1
def radial(k, Z, rmax):
    c = [1.0, -2.0 * Z]
    for j in range(1, 12):
        c.append((-2 * Z * c[j] - k * k * c[j - 1]) / (j + 1)**2)
    r0 = 0.01
    y0 = [sum(cj * r0**j for j, cj in enumerate(c)),
          sum(j * cj * r0**(j - 1) for j, cj in enumerate(c))]
    rhs = lambda x, y: [y[1], -y[1] / x - (k * k + 2 * Z / x) * y[0]]
    return solve_ivp(rhs, (r0, rmax), y0, method='DOP853', rtol=1e-10, atol=1e-12).y[:, -1]

def amp2(k, Z=1.0, x=200.0):
    # c^2 in sqrt(r) R = c p^(-1/2) cos(theta), p the local momentum
    Rv, dR = radial(k, Z, x)
    u, du = np.sqrt(x) * Rv, np.sqrt(x) * dR + Rv / (2 * np.sqrt(x))
    p = np.sqrt(k * k + 2 * Z / x + 0.25 / x**2)
    dp = (-2 * Z / x**2 - 0.5 / x**3) / (2 * p)
    return p * u * u + (du + dp / (2 * p) * u)**2 / p

c2_free = amp2(1.0, 0.0)
assert abs(c2_free * pi / 2 - 1) < 1e-6
c2_edge = amp2(0.0, 1.0, 2000.0)
S_edge = c2_free / c2_edge
assert abs(S_edge - 2) < 2e-4        # second-order WKB remainder at finite radius
assert abs(radial(0.0, 1.0, 50.0)[0] - j0(2 * np.sqrt(100.0))) < 1e-7
for k in (0.2, 3.0):
    assert abs(c2_free / amp2(k) / sommerfeld(k) - 1) < 2e-4

k, x = 1.0, 200.0
al = mp.mpc(0.5, -1 / k)
z = mp.mpc(0, -2 * k * x)
R_ode = radial(k, 1.0, x)[0]
assert abs(mp.exp(1j * k * x) * mp.hyp1f1(al, 1, z) - R_ode) < 1e-7
t2 = (-z)**(-al) / mp.gamma(1 - al)
R_as = mp.exp(1j * k * x) * (mp.exp(z) * z**(al - 1) / mp.gamma(al) + t2)
assert abs(R_as - R_ode) < 1.2 * 2 * abs(t2) * abs(al)**2 / abs(z)   # next term of the expansion
assert abs(abs(t2)**2 * 2 * k * x * mp.exp(mp.pi / k) * mp.pi / mp.cosh(mp.pi / k) - 1) < 1e-12
for y in (0.3, 2.0):
    assert abs(abs(mp.gamma(mp.mpc(0.5, y)))**2 * mp.cosh(mp.pi * y) / mp.pi - 1) < 1e-15
z = mp.mpc(0, -6)
lo = lambda w: 2 * w**(2 * al - 1) * (1 - w * w)**(-al) * mp.exp(z * w * w) if w > 0 else 0
hi = lambda w: 2 * w**(1 - 2 * al) * (1 - w * w)**(al - 1) * mp.exp(z * (1 - w * w)) if w > 0 else 0
h = mp.sqrt(0.5)
integral = (mp.quad(lo, [0, h]) + mp.quad(hi, [0, h])) / (mp.gamma(al) * mp.gamma(1 - al))
assert abs(integral - mp.hyp1f1(al, 1, z)) < 1e-8

# ---- worked example with round model parameters
me, mh, eps, Eg = 0.10, 0.40, 10.0, 1.5
mu = me * mh / (me + mh)
Ry0 = C.physical_constants['Rydberg constant times hc in eV'][0]
a0 = C.physical_constants['Bohr radius'][0] * 1e10
Ry, a = Ry0 * mu / eps**2, a0 * eps / mu
q2 = C.e**2 / (4 * pi * C.epsilon_0 * eps)
assert abs(mu * C.m_e * q2**2 / (2 * C.hbar**2) / C.e / Ry - 1) < 1e-8
step = mu * C.m_e / (2 * pi * C.hbar**2) * C.e * 1e-20
assert abs(step * 2 * pi * 2 * Ry * a**2 - 1) < 1e-8
area = psi0[0] / a**2 / step
assert abs(area / Ry - 32) < 1e-4

print(f"inputs: m_e = {me:.2f} m0, m_h = {mh:.2f} m0, eps = {eps:.0f}, E_g = {Eg:.1f} eV")
print(f"hydrogen Ry = {Ry0:.6f} eV, a0 = {a0:.6f} angstrom")
print(f"mu = {mu:.4f} m0, Ry* = {Ry:.6f} eV, Ha* = {2 * Ry:.6f} eV, a = {a:.3f} angstrom")
print(f"numerical ground energy: 2D {E0[0]:.8f} Ha*, 3D {E3:.8f} Ha*, ratio {E0[0] / E3:.6f}")
for n in range(1, 5):
    En = E0[n - 1]
    print(f"n = {n}: E = {En:.6f} Ha* = {2 * En:.6f} Ry* = {2 * Ry * En:.6f} eV, "
          f"line at {Eg + 2 * Ry * En:.6f} eV, degeneracy {deg[n]}")
    print(f"   |psi(0)|^2 = {psi0[n - 1]:.6f} a^-2 = {psi0[n - 1] / a**2:.4e} angstrom^-2, "
          f"relative to 1s {psi0[n - 1] / psi0[0]:.6f}")
print(f"n = 5: degeneracy {deg[5]}")
print(f"1s-2s splitting = {2 * Ry * (E0[1] - E0[0]):.6f} eV = {2 * (E0[1] - E0[0]):.5f} Ry*")
print(f"1s <r> = {r1:.6f} a = {r1 * a:.3f} angstrom")
print(f"1s rms r = {np.sqrt(r2):.6f} a = {np.sqrt(r2) * a:.3f} angstrom")
print(f"free step mu/(2 pi hbar^2) = {step:.4e} eV^-1 angstrom^-2")
print(f"1s line area over free step = {area:.5f} eV = {area / Ry:.4f} Ry*")
for n in avg:
    print(f"strength per spacing over free step, n = {n}: {avg[n]:.5f}")
print(f"c^2 from integration: free {c2_free:.6f}, band edge {c2_edge:.5f}; S(0) = {S_edge:.4f}")
for D in (0.01, 0.05, 0.2):
    k = np.sqrt(D / Ry)
    S_num = c2_free / amp2(k)
    assert abs(S_num / sommerfeld(k) - 1) < 2e-4
    print(f"Delta = {D:.2f} eV: Delta/Ry* = {D / Ry:.4f}, ka = {k:.4f}, "
          f"S formula {sommerfeld(k):.4f}, S integrated {S_num:.4f}")
kh = brentq(lambda t: sommerfeld(t) - 1.5, 1, 20)
assert abs(kh - 2 * pi / np.log(3)) < 1e-9 and abs(c2_free / amp2(kh) - 1.5) < 3e-4
print(f"S = 1.5 at ka = {kh:.4f}, Delta = {kh**2:.3f} Ry* = {kh**2 * Ry:.4f} eV")
print(f"largest relative box-state deviation from S: {max(errs):.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
inputs: m_e = 0.10 m0, m_h = 0.40 m0, eps = 10, E_g = 1.5 eV
hydrogen Ry = 13.605693 eV, a0 = 0.529177 angstrom
mu = 0.0800 m0, Ry* = 0.010885 eV, Ha* = 0.021769 eV, a = 66.147 angstrom
numerical ground energy: 2D -2.00000000 Ha*, 3D -0.50000000 Ha*, ratio 4.000000
n = 1: E = -2.000000 Ha* = -4.000000 Ry* = -0.043538 eV, line at 1.456462 eV, degeneracy 1
   |psi(0)|^2 = 2.546479 a^-2 = 5.8199e-04 angstrom^-2, relative to 1s 1.000000
n = 2: E = -0.222222 Ha* = -0.444444 Ry* = -0.004838 eV, line at 1.495162 eV, degeneracy 3
   |psi(0)|^2 = 0.094314 a^-2 = 2.1555e-05 angstrom^-2, relative to 1s 0.037037
n = 3: E = -0.080000 Ha* = -0.160000 Ry* = -0.001742 eV, line at 1.498258 eV, degeneracy 5
   |psi(0)|^2 = 0.020372 a^-2 = 4.6559e-06 angstrom^-2, relative to 1s 0.008000
n = 4: E = -0.040816 Ha* = -0.081633 Ry* = -0.000889 eV, line at 1.499111 eV, degeneracy 7
   |psi(0)|^2 = 0.007424 a^-2 = 1.6968e-06 angstrom^-2, relative to 1s 0.002915
n = 5: degeneracy 9
1s-2s splitting = 0.038701 eV = 3.55556 Ry*
1s <r> = 0.500000 a = 33.074 angstrom
1s rms r = 0.612372 a = 40.507 angstrom
free step mu/(2 pi hbar^2) = 1.6709e-03 eV^-1 angstrom^-2
1s line area over free step = 0.34831 eV = 32.0000 Ry*
strength per spacing over free step, n = 2: 0.61728
strength per spacing over free step, n = 3: 1.41120
strength per spacing over free step, n = 4: 1.68680
strength per spacing over free step, n = 5: 1.80735
strength per spacing over free step, n = 6: 1.86995
c^2 from integration: free 0.636620, band edge 0.31832; S(0) = 2.0000
Delta = 0.01 eV: Delta/Ry* = 0.9187, ka = 0.9585, S formula 1.9972, S integrated 1.9972
Delta = 0.05 eV: Delta/Ry* = 4.5937, ka = 2.1433, S formula 1.8988, S integrated 1.8988
Delta = 0.20 eV: Delta/Ry* = 18.3747, ka = 4.2866, S formula 1.6248, S integrated 1.6248
S = 1.5 at ka = 5.7192, Delta = 32.709 Ry* = 0.3560 eV
largest relative box-state deviation from S: 5.7e-06
ALL CHECKS PASSED
```
